# Cholesky Orbitals and Active-Atom Partitioning for Multilevel Hartree–Fock

An isolated linear molecule O–Si–O has two equivalent oxygen atoms, and its canonical Hartree–Fock orbitals can spread over both. Suppose that we want to relax the electrons around one oxygen while those of the rest stay frozen. We must first say which occupied orbitals belong to that oxygen. The density matrix in the atomic-orbital (AO) basis already carries atomic labels on its rows and columns, and pivoted Cholesky decomposition uses these labels to extract orbitals one at a time.

Throughout, orbitals are real, the system is closed-shell, and $D$ is the density matrix of one spin. The total density matrix is $P=2D$.

## Two bonds by hand

Take four orthonormal sites. Sites 1 and 2 form one bond, sites 3 and 4 another. Let the two occupied orbitals be delocalised over both bonds:

$$
\phi_1=\tfrac12(1,1,1,1)^T,\qquad \phi_2=\tfrac12(1,1,-1,-1)^T .
$$

In $D=\phi_1\phi_1^T+\phi_2\phi_2^T$, two sites of the same bond receive $\frac14+\frac14=\frac12$, and two sites of different bonds receive $\frac14-\frac14=0$:

$$
D=\frac12\begin{pmatrix}1&1&0&0\\1&1&0&0\\0&0&1&1\\0&0&1&1\end{pmatrix}.
$$

Choose site 1 as pivot: take its column and divide by the square root of its diagonal element,

$$
v_1=\frac{(\frac12,\frac12,0,0)^T}{\sqrt{1/2}}=\frac{1}{\sqrt2}(1,1,0,0)^T .
$$

This is the first bond orbital, already normalised. Subtracting $v_1v_1^T$ removes the upper block. A pivot on site 3 then gives the second bond orbital. If only sites 1 and 2 may be pivots, the procedure stops by itself after one orbital, because no density is left there.

## Three sites: where the choice becomes less clean

Now take three orthonormal sites with two occupied orbitals, the empty one being $u=(1,-1,1)^T/\sqrt3$. The occupied projector is

$$
D=1-uu^T=\frac16\begin{pmatrix}4&2&-2\\2&4&2\\-2&2&4\end{pmatrix}.
$$

All diagonal elements are equal. With site 1 as pivot,

$$
v_1=\frac{(\frac23,\frac13,-\frac13)^T}{\sqrt{2/3}}=\frac{1}{\sqrt6}(2,1,-1)^T,
$$

$$
D-v_1v_1^T=\frac16\begin{pmatrix}4-4&2-2&-2+2\\2-2&4-1&2+1\\-2+2&2+1&4-1\end{pmatrix}
=\frac12\begin{pmatrix}0&0&0\\0&1&1\\0&1&1\end{pmatrix}.
$$

The next pivot gives $v_2=(0,1,1)^T/\sqrt2$. The two orbitals are orthonormal, since $v_1^Tv_2\propto 1-1=0$. But $v_1$ has a third of its weight outside site 1, and starting at site 2 would have given a different first orbital, $(1,2,1)^T/\sqrt6$.

If site 1 alone is active, we obtain one active orbital. If sites 1 and 2 are active and we continue until their residual vanishes, we take both orbitals and leave no environment. Restricting the pivots therefore does not settle how many orbitals are active; a stopping rule must be added.

## Why the columns are orthonormal

Let $S$ be the AO overlap matrix of $n$ linearly independent AOs, and let the columns of $C$ be $N$ occupied orbitals with $C^TSC=1$. For $D=CC^T$,

$$
DSD=C(C^TSC)C^T=D,\qquad \mathrm{tr}\,DS=\mathrm{tr}\,C^TSC=N. \tag{1}
$$

Let $e_p$ be the unit vector of AO $p$, with $D_{pp}>0$, and define

$$
v=\frac{De_p}{\sqrt{D_{pp}}},\qquad D'=D-vv^T .
$$

Equation (1) gives the norm of $v$ and shows that $v$ is an occupied orbital:

$$
v^TSv=\frac{e_p^TDSDe_p}{D_{pp}}=\frac{D_{pp}}{D_{pp}}=1,\qquad
DSv=\frac{DSDe_p}{\sqrt{D_{pp}}}=v. \tag{2}
$$

The transpose of the second relation is $v^TSD=v^T$. Hence

$$
\begin{aligned}
D'SD'&=DSD-(DSv)v^T-v(v^TSD)+v(v^TSv)v^T\\
&=D-vv^T-vv^T+vv^T=D',\\
D'Sv&=DSv-v(v^TSv)=v-v=0,\\
\mathrm{tr}\,D'S&=N-v^TSv=N-1 .
\end{aligned}
$$

The residual is again the density matrix of an occupied space, with one orbital fewer. It is positive semidefinite, because $D'=D'SD'$ and $S$ is positive definite. Any later orbital $w=D'e_q/\sqrt{D'_{qq}}$ is orthogonal to $v$, since $w^TSv\propto e_q^TD'Sv=0$.

By induction, $N$ steps produce $N$ orthonormal orbitals. The remaining matrix $R$ has $\mathrm{tr}\,RS=\mathrm{tr}\,S^{1/2}RS^{1/2}=0$. A positive semidefinite matrix of zero trace vanishes, so

$$
D=LL^T,\qquad L^TSL=1. \tag{3}
$$

No particular pivot order was used.

Idempotency is essential: without it, the norm in (2) is $(DSD)_{pp}/D_{pp}$, which need not be 1. For the SiO2 molecule treated below, a superposition of atomic densities gives columns whose overlap matrix differs from the unit matrix by up to 0.654. The converged density gives a deviation of $2.4\times10^{-15}$.

Choosing the largest diagonal also protects the division. With $k$ orbitals left and $\lambda_{\max}$ the largest eigenvalue of $S$,

$$
k=\mathrm{tr}\,DS\le\lambda_{\max}\,\mathrm{tr}\,D\le\lambda_{\max}\,n\max_pD_{pp},
$$

where $D$ now denotes the current residual. The largest pivot is thus at least $k/(n\lambda_{\max})$. In the molecule this bound is 0.0104 for the last step, while the smallest pivot of the whole decomposition is 0.2947.

## What a pivot selects, and when it is local

A normalised orbital in the remaining space is $\sum_ic_i\phi_i$ with $\sum_ic_i^2=1$. Its coefficient on AO $p$ obeys the Cauchy–Schwarz inequality,

$$
\Big|\sum_iC_{pi}c_i\Big|\le\Big(\sum_iC_{pi}^2\Big)^{1/2}=\sqrt{D_{pp}} .
$$

The Cholesky orbital has coefficient $v_p=D_{pp}/\sqrt{D_{pp}}=\sqrt{D_{pp}}$ and reaches the bound. Each step therefore finds the remaining orbital with the largest possible coefficient on one AO. Afterwards $D'_{pq}=D_{pq}-D_{pp}D_{pq}/D_{pp}=0$, so later orbitals have no coefficient on that AO.

This is a preference for one AO and does not minimise the spatial extent. Whether the orbital is compact depends on how quickly $D$ decays. Half-filled open chains with an even number of orthonormal sites and nearest-neighbour hopping show both cases.

Let $\Gamma$ change the sign of every second site. Then $\Gamma H\Gamma=-H$, so $\Gamma$ exchanges occupied and empty states. If no level lies at zero energy, $D+\Gamma D\Gamma=1$. For two sites on the same sublattice this reads $2D_{pq}=\delta_{pq}$. All diagonals are thus $\frac12$, and a pivot leaves the other columns of its own sublattice unchanged. With ties resolved by the lowest index, the pivots in the chains below stay on one sublattice, and every orbital is $\sqrt2\,De_p$.

**With a gap.** Let the energies satisfy $a\le|E|\le b$ with $a>0$, and write

$$
D=\tfrac12\left[1-H(H^2)^{-1/2}\right],\quad H^2=c(1-X),\quad c=\tfrac12(a^2+b^2),\quad \|X\|\le\frac{b^2-a^2}{b^2+a^2}<1 .
$$

In the series of $(1-X)^{-1/2}$ the coefficients do not exceed 1, and $X^m$ connects sites at most $2m$ apart. Matrix elements at large distance come only from high powers, so they decay at least exponentially. For alternating hoppings 1 and 0.5, with the strong bonds at the ends, the mean spread $\langle x^2\rangle-\langle x\rangle^2$ is 0.5737 squared site spacings for 100 sites and 0.5785 for 200.

**Without a gap in the long-chain limit.** For equal hoppings, the infinite chain has

$$
D_{ij}=\int_{-\pi/2}^{\pi/2}\frac{dk}{2\pi}e^{ikr}=\frac{\sin(\pi r/2)}{\pi r},\qquad r=i-j .
$$

At odd $r$ the orbital weight is $2D_{ij}^2=2/(\pi^2r^2)$. Multiplied by $r^2$, it contributes $2/\pi^2$ at every odd distance, so the second moment grows with the chain length. The first moment grows at most logarithmically and cannot cancel this. The ends change the prefactor. The computed spread rises from 17.2 to 34.5 when the chain is doubled: the orbitals are still orthonormal, but they are not local.

## Restricting the pivots to active atoms

Let only AOs on active atoms be pivots, and stop after $N_A$ steps. Collect the orbitals in $L_A$:

$$
D^A=L_AL_A^T,\qquad D^B=D-D^A. \tag{4}
$$

The step-by-step proof applies at any stopping point, so

$$
D^ASD^A=D^A,\qquad D^BSD^B=D^B,\qquad D^ASD^B=0 .
$$

The parts hold exactly $2N_A$ and $2(N-N_A)$ electrons, whatever the threshold.

Within the active rows and columns, the procedure is an ordinary Cholesky decomposition of the block $D_{AA}$, and each step lowers its rank by one. Continued to zero residual, it takes $\mathrm{rank}\,D_{AA}$ orbitals. This number exceeds neither the number of active AOs nor $N$, so enlarging the basis can raise it until every occupied orbital is active. A useful threshold lies in a gap of the pivot sequence.

Take the SiO2 molecule in restricted Hartree–Fock (RHF) with the 6-31G basis, at a chosen Si–O distance of 1.50 Å and with the molecule along $z$. This level leaves out electron correlation and has a finite-basis error, and the molecule is not a model of solid silica. There are 31 AOs and 15 occupied orbitals. One oxygen, with 9 AOs, is active. Its successive pivots are:

| Step | AO | Residual diagonal |
|---|---|---|
| 1 | $1s$ | 1.0451 |
| 2 | $3s$ | 0.3529 |
| 3, 4 | $2p_x,2p_y$ | 0.3356 each |
| 5 | $2p_z$ | 0.2310 |
| 6 | $2s$ | 0.0048 |
| 7, 8 | $3p_x,3p_y$ | 0.0025 each |
| 9 | $3p_z$ | 0.00015 |

Here $2s$ and $3s$ label the inner and outer valence functions, and likewise for $p$. The first value exceeds 1 because $D_{pp}$ is a squared coefficient in a non-orthogonal basis, not an occupation number. It also depends on AO normalisation: multiplying an AO by $\alpha$ divides its diagonal by $\alpha^2$. A threshold therefore presupposes normalised AOs.

The drop after step 5 can be read from the algebra. On this atom, $3p_x$ shares its symmetry with $2p_x$ alone, so its residual is

$$
D_{33}-\frac{D_{32}^2}{D_{22}}=D_{33}(1-\cos^2\theta)=D_{33}\sin^2\theta ,
$$

where 2 and 3 denote the two functions and $\theta$ is the angle between their rows of $C$. This is small if the outer function has little weight of its own, or if the rows are nearly parallel, so that the inner and outer functions enter the occupied orbitals in almost the same ratio. In either case the second function adds little that is new. Here it is the second case: $D_{33}=0.222$ is not small, but $\sin^2\theta=0.011$.

A threshold of 0.05 gives five active orbitals, the number of a closed-shell oxide ion. Zero residual would give nine. The count of five persists in 6-31G*, cc-pVDZ, aug-cc-pVDZ and cc-pVTZ, but the gap depends on the basis: in aug-cc-pVDZ the sixth pivot is 0.044, just below the threshold. The five orbitals hold 10 electrons, of which Mulliken analysis assigns 8.745 to the active oxygen; of the remaining 1.255, the bonded silicon carries 1.143. The environment places 0.013 electrons on the active oxygen. These Mulliken values are specific to the basis: in the four larger sets the oxygen share ranges from 8.47 to 8.93 and the environment share from $-0.15$ to $0.013$. Membership in $D^A$ is thus an orbital count, not an atomic charge.

In the complete decomposition, with all AOs allowed as pivots, the mean orbital spread $\langle r^2\rangle-|\langle\mathbf r\rangle|^2$ is 2.094 bohr², against 6.195 for the canonical orbitals. Boys rotations, which minimise the spread, lower it further to 1.42 when started from the Cholesky orbitals. Because single $p$ functions serve as pivots, the Cholesky orbitals depend on the orientation of the axes: with the molecule along $(1,1,1)$ their mean spread is about 2.7 bohr², and the $p$ pivots in the table change as well. The value also depends on the basis, from 1.60 in cc-pVDZ to 2.19 in cc-pVTZ, while the canonical value stays between 6.08 and 6.2.

## Energy of the two parts

With $h$ the one-electron matrix and

$$
G(P)_{\mu\nu}=\sum_{\lambda\sigma}P_{\lambda\sigma}\left[(\mu\nu|\lambda\sigma)-\tfrac12(\mu\lambda|\nu\sigma)\right],
$$

the energy is $E=V_{nn}+\mathrm{tr}\,hP+\frac12\mathrm{tr}\,PG(P)$, where $V_{nn}$ is the nuclear repulsion. Insert $P=P^A+P^B$. Since $G$ is linear and $\mathrm{tr}\,P^AG(P^B)=\mathrm{tr}\,P^BG(P^A)$, the two cross terms, each with a factor $\frac12$, add to one:

$$
E=V_{nn}+E_A+E_B+\mathrm{tr}\,P^AG(P^B),\qquad
E_X=\mathrm{tr}\,hP^X+\tfrac12\mathrm{tr}\,P^XG(P^X). \tag{5}
$$

For the converged density, in hartree,

$$
90.312911-140.915091-445.093308+57.234314=-438.461174 ,
$$

which is the full RHF energy. Each $E_X$ contains the attraction to all nuclei, so it is not the energy of a separate fragment.

## Multilevel Hartree–Fock

In practice the converged density is not known beforehand. Build a Fock matrix from superposed atomic densities and diagonalise it once. The occupied eigenvectors give an idempotent starting density, which is partitioned by (4). Then $D^B$ is frozen and the active orbitals are optimised.

Varying (5) with respect to $P^A$ gives

$$
\delta E=\mathrm{tr}\,F\,\delta P^A,\qquad F=h+G(P^A)+G(P^B). \tag{6}
$$

The factor $\frac12$ in $E_A$ disappears because both densities in the quadratic term vary. For a rotation $\phi_i\to\cos\vartheta\,\phi_i+\sin\vartheta\,\phi_a$ into an empty orbital, $\delta P=2\,\delta\vartheta(\phi_i\phi_a^T+\phi_a\phi_i^T)$ to first order, so $dE/d\vartheta=4F_{ia}$.

The active orbitals must remain orthogonal to the frozen ones. Let the columns of $Q$ span that complement, with $Q^TSQ=1$ and $D^BSQ=0$. Diagonalising $Q^TFQ$ and occupying the lowest $N_A$ orbitals until self-consistency makes $F_{ia}=0$ for active $i$. For frozen orbitals the slope generally remains; its largest value here, over the chosen frozen and empty orbitals, is 0.426 hartree per radian. A finite-difference rotation test confirms both statements.

With the atomic densities of PySCF's `minao` guess and the same threshold of 0.05, the starting density again gives five active orbitals. The first two energies below belong to this guess. In hartree:

- starting density: $-438.2916$
- multilevel Hartree–Fock: $-438.3806$
- full RHF: $-438.4612$

The order follows from the variational principle, provided each calculation reaches its lowest minimum. The starting determinant is allowed in the multilevel search, and every multilevel determinant is allowed in the full one. Relaxing the active oxygen lowers the energy by 0.0890 hartree, about 52% of the difference between start and full RHF. The remaining 0.0806 hartree is the price of freezing the environment at its starting density. These numbers are not converged in the basis: in 6-31G* and cc-pVDZ the gain is 0.090 to 0.092 hartree, about 54%, and the remainder 0.077 to 0.078. When $D^B$ is taken from the converged density instead, the same procedure recovers the full RHF energy to $1.6\times10^{-12}$ hartree.

Two limits frame the method. With no active orbitals, the starting energy stays. With all orbitals active, the search is full RHF. Continuing the same pivot sequence shrinks the frozen space, so the lowest attainable energy cannot rise.

## The algorithm

1. Form an idempotent $D$ from $S$-orthonormal occupied orbitals, and store its diagonal $d_\mu=D_{\mu\mu}$.
2. Among the AOs on active atoms, find the largest $d_p$. Stop if it does not exceed the threshold.
3. Compute the new column from the $k$ earlier ones,
$$
L_{\mu,k+1}=\frac{1}{\sqrt{d_p}}\Big(D_{\mu p}-\sum_{j=1}^{k}L_{\mu j}L_{pj}\Big).
$$
4. Replace $d_\mu$ by $d_\mu-L_{\mu,k+1}^2$ and return to step 2.
5. Form $D^A$ and $D^B$ from (4), and inspect the pivot sequence for a gap.
6. Freeze $D^B$ and iterate (6) in its orthogonal complement.

Step 3 costs of order $nk$ operations, so a complete decomposition costs of order $nN^2$. Here all empty orbitals in the complement were available to the active electrons. Restricting them to functions near the active atoms would reduce the work, but it would also narrow the variational search, so its lowest energy could not be lower.

Apart from the comparisons with other basis sets and orientations, the silicon share of the Mulliken population and the values of $D_{33}$ and $\sin^2\theta$, the computed values quoted here are listed in the numerical output below or follow from it by simple arithmetic.

## Calculated quantities

```
SiO2 molecule, linear, RHF/6-31G
Si-O distance: 1.50 angstrom
AOs: 31, occupied orbitals: 15
AOs on active O: 9
Complete decomposition
largest, smallest pivot: 1.1365, 0.2947
lower bound, last pivot: 0.01040
orthonormality error: 2.4e-15
error rebuilding D: 2.2e-16
error vs greedy maximization: 8.7e-16
orthonormality error, superposed atoms: 0.654
Mean orbital spread (bohr^2)
canonical: 6.195
Cholesky: 2.094
Boys from Cholesky start: 1.416
Chain spread (site spacing^2), 100 and 200 sites
hoppings 1, 0.5: 0.5737, 0.5785
hoppings 1, 1: 17.235, 34.514
Active pivots of converged D: AO, residual diagonal
1: 1 O 1s, 1.045087
2: 1 O 3s, 0.352909
3: 1 O 2px, 0.335634
4: 1 O 2py, 0.335634
5: 1 O 2pz, 0.231021
6: 1 O 2s, 0.004764
7: 1 O 3px, 0.002485
8: 1 O 3py, 0.002485
9: 1 O 3pz, 0.000150
threshold: 0.05
active orbitals at threshold: 5
active orbitals at zero residual: 9
projector partition error: 2.3e-15
Mulliken electrons on active O from D_A: 8.7452
Mulliken electrons on active O from D_B: 0.0126
Energy partition of converged D (hartree)
E_A: -140.915091
E_B: -445.093308
interaction A-B: 57.234314
nuclear repulsion: 90.312911
Multilevel Hartree-Fock (hartree)
active orbitals from starting D: 5
smallest accepted pivot: 0.2744
starting energy: -438.291575
multilevel energy: -438.380572
full RHF energy: -438.461174
multilevel minus full: 0.080602
start minus multilevel: 0.088997
active slope (hartree/rad): -7.7e-10
largest frozen slope (hartree/rad): 0.42611
4 F_ib for that pair (hartree): 0.42611
converged D_B frozen, error: 1.6e-12
```
